# Pulse-length and reversal limits in pulsed dc sputtering: response to changed conditions

## Question

A tantalum target carrying insulating oxide patches is driven at a frequency $f$ = 10 kHz, with period $T=1/f$. For a time $t_\mathrm{on}=(1-r)T$ the target is negative, and a net current density $J$ = 8 mA/cm² (ions arriving plus secondary electrons leaving) charges the face of each patch positively. For the remaining time $t_\mathrm{rev}=rT$, with reversed fraction $r$ = 0.2, plasma electrons discharge the face at an assumed current density $J_\mathrm{rev}$ = 40 mA/cm². Both current densities are magnitudes.

The patches stand for Ta₂O₅ and are treated as a model dielectric with an assumed relative permittivity $\varepsilon_r$ = 25, an assumed breakdown field $E_b$ = 2 MV/cm and an assumed thickness $d$ = 50 nm. These values define the reference state, and all numerical results belong to this model. The premises are:

1. A patch is a uniform, non-conducting plane slab on the metal. Edge fields and the electric displacement on its plasma side are set to zero.
2. The current density $J$ is independent of the voltage across the patch.
3. During reversal $J_\mathrm{rev}$ flows until the patch is uncharged, and then stops.
4. Switching is instantaneous, and the first pulse finds the patch uncharged.
5. Breakdown, counted as an arc, occurs when the field reaches $E_b$, which is independent of thickness and time.

**(a)** Derive the conditions for arc-free operation and apply them to the reference state.

For each of the following changes, predict the effect by reasoning and then calculate it. Start from the reference state unless told otherwise.

**(b)** The reversed fraction is halved.

**(c)** $J$ is doubled, first at fixed $J_\mathrm{rev}$ and then together with $J_\mathrm{rev}$.

**(d)** The frequency is lowered to 1 kHz. Separately, it is raised to 100 kHz with $J$ doubled and $J_\mathrm{rev}$ fixed.

**(e)** The relative permittivity is lowered to an assumed value of 5 at fixed $E_b$.

**(f)** The thickness is doubled. Then premise 2 is replaced by a charging current density $J(1-V/V_0)$, where $V$ is the patch voltage and $V_0$ = 400 V is assumed.

**(g)** The patch is given an assumed ohmic resistivity $\rho$ = 1.0 × 10⁹ Ω cm.

## Solution

### (a) The two limits

**Pulse length.** Let $q$ be the charge per unit area on the face of the patch, and write $\varepsilon=\varepsilon_r\varepsilon_0$. Gauss's law gives the field and the voltage across the patch:

$$E=\frac{q}{\varepsilon},\qquad V=\frac{qd}{\varepsilon}.$$

Breakdown therefore occurs at the charge $q_b=\varepsilon E_b$. A patch that starts uncharged carries $q=Jt$ after a time $t$, so it survives the pulse if

$$t_\mathrm{on}<t_b=\frac{\varepsilon_r\varepsilon_0E_b}{J}.\tag{1}$$

The thickness does not enter $t_b$.

**Reversal.** A pulse deposits $Jt_\mathrm{on}$, and a reversal can remove up to $J_\mathrm{rev}t_\mathrm{rev}$. If $q_n$ is the charge at the start of pulse $n$, with $q_1=0$, then

$$q_{n+1}=\max(0,\;q_n+\bar JT),\qquad \bar J=(1-r)J-rJ_\mathrm{rev}.\tag{2}$$

The patch is fully discharged in each period if $\bar J\le0$, that is, if

$$r\ge r_\mathrm{min}=\frac{J}{J+J_\mathrm{rev}}.\tag{3}$$

**Accumulation.** For $r<r_\mathrm{min}$ the mean current density $\bar J=(J+J_\mathrm{rev})(r_\mathrm{min}-r)$ is positive, and (2) gives $q_n=(n-1)\bar JT$. The peak charge $q_n+Jt_\mathrm{on}$ then grows without bound from pulse to pulse. If (1) holds, the first pulse to reach $q_b$ has the number

$$N=1+\left\lceil\frac{q_b-Jt_\mathrm{on}}{\bar JT}\right\rceil,\tag{4}$$

where $\lceil x\rceil$ is the smallest integer not below $x$. Adding the $N-1$ complete periods to the time needed to supply the missing charge gives the time of the arc:

$$t_\mathrm{arc}=(N-1)T+\frac{q_b-(N-1)\bar JT}{J}.\tag{5}$$

Under premises 1 to 5, operation is thus arc-free for an unlimited time if and only if (1) and (3) both hold. Violating (1) gives an arc in the first pulse; satisfying (1) but violating (3) gives an arc in pulse $N$.

**Reference state.** The breakdown charge is $q_b$ = 4.43 µC/cm², so $t_b$ = 553 µs, against $t_\mathrm{on}$ = 80 µs. The reversed fraction exceeds $r_\mathrm{min}$ = 0.167, and the patch is cleared after 16 µs of the 20 µs available. Both conditions hold. The peak field is $Jt_\mathrm{on}/\varepsilon$ = 0.289 MV/cm.

### (b) Reversed fraction halved

**Reasoning.** Neither $t_b$ nor $r_\mathrm{min}$ contains $r$, so the limits stay fixed while the operating point moves. The pulse lengthens and the removable charge halves, and both changes are unfavourable. The reference value of $r$ is less than twice $r_\mathrm{min}$, so halving it must violate (3).

**Calculation.** At $r$ = 0.10 the pulse lengthens by 12.5 % to 90 µs, which still satisfies (1). Each pulse deposits 0.720 µC/cm² and each reversal removes 0.400 µC/cm², leaving $\bar JT$ = 0.320 µC/cm². Equations (4) and (5) give an arc in pulse 13, at $t_\mathrm{arc}$ = 1.27 ms. A pulse shorter than $t_b$ is therefore not sufficient by itself.

### (c) Charging current doubled

**Reasoning.** The charge $q_b$ is unchanged and is supplied twice as fast, so $t_b$ halves. More charge must be removed, so $r_\mathrm{min}$ rises. From (1) and (3), at fixed $J_\mathrm{rev}$,

$$\frac{\partial\ln t_b}{\partial\ln J}=-1,\qquad\frac{\partial\ln r_\mathrm{min}}{\partial\ln J}=1-r_\mathrm{min}.$$

The second derivative lies between 0 and 1, so $r_\mathrm{min}$ rises by less than a factor of 2. If both currents are doubled, their ratio and hence $r_\mathrm{min}$ are unchanged.

**Calculation at fixed $J_\mathrm{rev}$.** At 16 mA/cm² the pulse limit is $t_b$ = 277 µs, still longer than the pulse. The reversal limit rises by a factor of 1.71 to 0.286, which exceeds $r$. The residue per period is 0.480 µC/cm², and the arc occurs in pulse 8, at 767 µs. Raising $r$ to the new $r_\mathrm{min}$ restores arc-free operation.

Solving each condition for $J$ at the reference timing shows which fails first. Condition (3) requires $J\le rJ_\mathrm{rev}/(1-r)$ = 10 mA/cm², whereas (1) requires $J<q_b/t_\mathrm{on}$ = 55.3 mA/cm². The reversal condition is the tighter one.

**Calculation with both currents doubled.** Now $t_b$ = 277 µs and $r_\mathrm{min}$ = 0.167. The peak field doubles to 0.578 MV/cm, and operation remains arc-free.

### (d) Frequency changed

**Reasoning.** At fixed $r$, the deposited and the removable charge both scale as $1/f$. The sign of their difference is unchanged, so frequency has no effect on (3). It acts on (1), which can be written

$$f>f_\mathrm{min}=\frac{1-r}{t_b}.$$

Lowering $f$ can thus cause an arc in the first pulse. Raising $f$ cannot cure a violation of (3), because it divides the same mean current into smaller steps.

**Calculation at the lower frequency.** The reference state has $f_\mathrm{min}$ = 1.45 kHz. At 1 kHz the pulse lasts 800 µs, and the patch breaks down 553 µs into the first pulse although (3) is satisfied.

**Calculation at the higher frequency.** For $\bar J>0$ define $t_\infty=q_b/\bar J$. Subtracting (5) gives

$$t_\infty-t_\mathrm{arc}=\left[q_b-(N-1)\bar JT\right]\left(\frac1{\bar J}-\frac1J\right).$$

The square bracket is the charge supplied in the last pulse, which is positive and at most $Jt_\mathrm{on}$. Since $\bar J<J$, the arc comes before $t_\infty$, and $t_\mathrm{arc}\to t_\infty$ as $f\to\infty$.

With $J$ doubled, $\bar J$ = 4.80 mA/cm² and $t_\infty$ = 922 µs. At 100 kHz the arc occurs in pulse 91, at 907 µs. The tenfold frequency delays it by 18 % compared with (c), and no frequency delays it beyond $t_\infty$.

### (e) Permittivity lowered

**Reasoning.** The same charge produces a field proportional to $1/\varepsilon_r$, so $t_b$ falls in proportion to $\varepsilon_r$. The charge balance (2) contains no property of the dielectric, so $r_\mathrm{min}$ is unchanged.

**Calculation.** The pulse limit falls by a factor of 5.0 to 111 µs. The peak field rises by the same factor to 1.45 MV/cm, and $f_\mathrm{min}$ rises to 7.23 kHz. Operation remains arc-free. The first pulse would cause breakdown for $\varepsilon_r\le Jt_\mathrm{on}/(\varepsilon_0E_b)$ = 3.61.

### (f) Thickness increased

**Reasoning.** Doubling $d$ doubles the breakdown voltage $E_bd$. It also halves the capacitance per unit area $\varepsilon/d$, so the voltage rises twice as fast, and the two effects cancel in $t_b$. If the current falls with patch voltage, the thicker patch receives less current at a given field, and its breakdown is delayed.

**Calculation at constant current.** The breakdown voltage goes from 10 V to 20 V, and the peak voltage from 1.45 V to 2.89 V. Both $t_b$ and $r_\mathrm{min}$ are unchanged.

**Calculation with falling current.** Put $u=q/q_b$ and $x=E_bd/V_0$, so that $V/V_0=xu$. The charging equation becomes $du/dt=(1-xu)/t_b$, with $t_b$ still given by (1). For $x<1$ the time to reach $u=1$ is

$$t_b'=t_b\int_0^1\frac{du}{1-xu}=t_b\,g(x),\qquad g(x)=-\frac{\ln(1-x)}{x}.\tag{6}$$

The integrand shows that $g$ exceeds 1 and increases with $x$. The limit lengthens by 1.27 % at the reference thickness, by 2.59 % at twice that thickness, and by 38.6 % at an assumed thickness of 1000 nm.

For $d\ge V_0/E_b$ = 2 µm, the voltage stays below $V_0\le E_bd$, and the patch does not break down. The independence of thickness in (1) therefore rests on premise 2. Because a pulse now deposits less than $Jt_\mathrm{on}$, conditions (1) and (3) together remain sufficient.

### (g) Leaking patch

**Reasoning.** Conduction through the patch opposes charging and assists discharging. The pulse limit must lengthen, and the reversed fraction needed for complete discharge in each period must fall.

**Pulse limit.** The leakage current density is $E/\rho=q/\tau$, with $\tau=\rho\varepsilon$. During a pulse that starts from zero charge,

$$\frac{dq}{dt}=J-\frac q\tau,\qquad q=J\tau\left(1-e^{-t/\tau}\right).$$

In terms of $u$ this is the charging equation of (f), with $x$ replaced by $y=t_b/\tau=E_b/(\rho J)$. Equation (6) then gives $t_b'=t_b\,g(y)$ for $y<1$. Here $\tau$ = 2.21 ms and $y$ = 0.250, so the limit lengthens by 15.1 % to 637 µs. For $\rho\le E_b/J$ = 2.50 × 10⁸ Ω cm the field stays below $\rho J\le E_b$, even without reversal.

**Limit for complete discharge.** Let $q_p$ be the charge at the end of the pulse and $t'$ the time since reversal began. Then $dq/dt'=-J_\mathrm{rev}-q/\tau$, and

$$q=(q_p+J_\mathrm{rev}\tau)\,e^{-t'/\tau}-J_\mathrm{rev}\tau.$$

Insert $q_p=J\tau\left(1-e^{-(1-r)T/\tau}\right)$ and require $q=0$ at $t'=rT$. This gives $(J+J_\mathrm{rev})e^{-rT/\tau}=J_\mathrm{rev}+Je^{-T/\tau}$, whose solution is

$$r_\mathrm{min}'=\frac{\tau}{T}\ln\frac{J+J_\mathrm{rev}}{J_\mathrm{rev}+Je^{-T/\tau}}.$$

It tends to the limit in (3) as $T/\tau\to0$. Here $T/\tau$ = 0.0452 and $r_\mathrm{min}'$ = 0.164, a relative decrease of 1.9 %. Since $t_\mathrm{on}<t_b'$ and $r>r_\mathrm{min}'$, every pulse starts from zero charge and ends before breakdown, so operation remains arc-free. 

### Results

| Case | $t_\mathrm{on}$ (µs) | Pulse limit (µs) | $r$ | Least $r$ for complete discharge | Outcome |
|---|---|---|---|---|---|
| Reference | 80 | 553 | 0.2 | 0.167 | arc-free |
| $r$ halved | 90 | 553 | 0.1 | 0.167 | arc in pulse 13 |
| $J$ doubled | 80 | 277 | 0.2 | 0.286 | arc in pulse 8 |
| $J$ and $J_\mathrm{rev}$ doubled | 80 | 277 | 0.2 | 0.167 | arc-free |
| $f$ lowered | 800 | 553 | 0.2 | 0.167 | arc in pulse 1 |
| $f$ raised, $J$ doubled | 8 | 277 | 0.2 | 0.286 | arc in pulse 91 |
| $\varepsilon_r$ lowered | 80 | 111 | 0.2 | 0.167 | arc-free |
| $d$ doubled, constant current | 80 | 553 | 0.2 | 0.167 | arc-free |
| Leaking patch | 80 | 637 | 0.2 | 0.164 | arc-free |